# Quasiparticle recovery and phonon trapping in superconducting films: the Rothwarf-Taylor equations

## Problem

A light pulse creates excess quasiparticles in a uniform superconducting film. Let $n$ be the quasiparticle density (both spins) and $N$ the density of phonons with energy above $2\Delta$. Recombination events occur at rate $Rn^2/2$ per volume; each removes two quasiparticles and emits one phonon. A phonon breaks a pair at rate $\beta=1/\tau_B$, creating two quasiparticles. The phonon density relaxes to the bath value $N_T$, by escape or decay, at rate $\gamma=1/\tau_{\rm esc}$. Counting these events gives the Rothwarf-Taylor equations

$$\dot n=-Rn^2+2\beta N,\qquad \dot N=\tfrac12Rn^2-\beta N-\gamma(N-N_T).\tag{1}$$

The constants $\Delta,R,\beta,\gamma$ are held fixed, which requires $n$ small against $N_0\Delta$, with $N_0$ the single-spin density of states. Equilibrium at $n_T,N_T$ requires detailed balance, $Rn_T^2=2\beta N_T$.

(a) Estimate the recovery time of a small excess $\delta n=n-n_T$. (b) Find the final recovery rate exactly and decide when it equals the bare recombination rate and when it equals $\gamma$. (c) Solve (1) for a finite excess where a closed form exists. (d) Evaluate two model films with $N_0=2\times10^{10}\ \mathrm{eV^{-1}\mu m^{-3}}$, Debye phonons of speed $v=3$ km/s, and an excess $\delta n_0$ injected at $t=0$ with $N=N_T$.

Film A: $\Delta=0.2$ meV, $T=0.3$ K, $\tau_B=0.2$ ns, $\tau_{\rm esc}=2$ ns, $\delta n_0=10\,n_T$.

Film B: $\Delta=5$ meV, $T=15$ K, $\tau_B=1$ ps, $\tau_{\rm esc}=50$ ps, $\delta n_0=10^7\ \mu\mathrm m^{-3}$.

## Thermal densities and the bare rate

With two spins, both signs of the band energy $\xi$, and the Fermi function $f$, $n_T=4N_0\int_0^\infty f(\sqrt{\xi^2+\Delta^2})\,d\xi$. For $kT\ll\Delta$, $f\to e^{-E/kT}$ and $E\approx\Delta+\xi^2/2\Delta$; the half Gaussian integral is $\tfrac12\sqrt{2\pi\Delta kT}$, so $n_T\approx2N_0\sqrt{2\pi\Delta kT}\,e^{-\Delta/kT}$. Three branches with $q^2dq/2\pi^2$ states per volume and $E=\hbar vq$ give $g(E)=3E^2/(2\pi^2\hbar^3v^3)$. With the Bose function $n_B$ and the Debye cutoff far above $2\Delta$, $N_T=\int_{2\Delta}^\infty g\,n_B\,dE\approx g(2\Delta)\,kT\,e^{-2\Delta/kT}$. In the ratio $2N_T/n_T^2$ the exponentials and $kT$ cancel:

$$\frac R\beta=\frac{2N_T}{n_T^2}\approx\frac{g(2\Delta)}{4\pi N_0^2\Delta}.\tag{2}$$

The numbers below use the integrals, for which $R/\beta$ exceeds the low-temperature form by 4% in A and 12% in B.

If phonons left at once, $N=N_T$ and $\dot n=-R(n^2-n_T^2)\approx-2Rn_T\,\delta n$. The bare rate is therefore $\Gamma=2Rn_T$, and (2) gives $\Gamma/\beta=4N_T/n_T$.

For A, $n_T=3294\ \mu\mathrm m^{-3}$ and $N_T=0.01771\ \mu\mathrm m^{-3}$, so $R/\beta=2(0.01771)/3294^2=3.264\times10^{-9}\ \mu\mathrm m^3$. With $\beta=5\times10^9\ \mathrm s^{-1}$, $R=16.32\ \mu\mathrm m^3/\mathrm s$ and $1/\Gamma=1/(2\cdot16.32\cdot3294)\ \mathrm s=9.30\ \mu$s. For B, $n_T=5.727\times10^6$ and $N_T=1.440\times10^6\ \mu\mathrm m^{-3}$, so $\Gamma/\beta=4(1.440)/5.727\approx1.006$ and $1/\Gamma=0.9945$ ps.

## First estimate

Near equilibrium only the rates $\Gamma,\beta,\gamma$ appear, so the recovery time is $1/\Gamma$ times a function of $\beta/\gamma$ and $\Gamma/\beta$. Follow one unit of excitation. It lives a time $1/\Gamma$ as quasiparticles and then a time $1/(\beta+\gamma)$ as a phonon, which escapes with probability $\gamma/(\beta+\gamma)$ and otherwise breaks a pair and restarts the cycle. The mean number of cycles is the inverse probability, the trapping factor $F=1+\beta/\gamma$. Multiplying by the cycle length,

$$\tau_{\rm est}=F\Big(\frac1\Gamma+\frac1{\beta+\gamma}\Big)=\frac F\Gamma+\frac1\gamma.\tag{3}$$

For A, $F=11$ and $\tau_{\rm est}=11(9.30\ \mu\mathrm s)+2\ \mathrm{ns}=102.3\ \mu$s. For B, $F=51$ and $\tau_{\rm est}=51(0.9945)+50=100.7$ ps. For a large excess, scaling suggests replacing $\Gamma$ by $2Rn$, so the two terms of (3) are comparable, for $\gamma\ll\beta$, at the crossover density $n^*=\beta/2R$.

## Exact solution

### Conserved quantity and the first, fast stage

Adding the first equation of (1) to twice the second cancels the $R$ and $\beta$ terms:

$$\frac{d}{dt}(n+2N)=-2\gamma(N-N_T).\tag{4}$$

Recombination and pair breaking only move excitation between the two reservoirs, and escape is the only loss.

For $\gamma=0$, which describes times short against $1/\gamma$, $C=n+2N$ is fixed. Then $2N=C-n$ and $\dot n=-Rn^2+\beta(C-n)$. The positive root of the right side is

$$n_s=\frac{\Lambda-\beta}{2R},\qquad\Lambda=\sqrt{\beta^2+4R\beta C}=\beta+2Rn_s.$$

Put $n=n_s+x$. The terms without $x$ vanish by the definition of $n_s$, leaving $\dot x=-2Rn_sx-Rx^2-\beta x=-\Lambda x-Rx^2$. For $w=1/x$, $\dot w=-\dot x/x^2=\Lambda w+R$, which is linear, with solution $w=(1/x_0+R/\Lambda)e^{\Lambda t}-R/\Lambda$. Inverting and multiplying numerator and denominator by $\Lambda x_0e^{-\Lambda t}$,

$$n(t)=n_s+\frac{\Lambda x_0e^{-\Lambda t}}{\Lambda+Rx_0(1-e^{-\Lambda t})}.\tag{5}$$

Quasiparticle injection has $x_0>0$ and $n$ falls to the plateau $n_s$; phonon injection has $x_0<0$ and $n$ rises to it. On the plateau $Rn_s^2=2\beta N$.

### Linear recovery

With $\delta N=N-N_T$, detailed balance removes the constant terms of (1), and to first order

$$\delta\dot n=-\Gamma\,\delta n+2\beta\,\delta N,\qquad\delta\dot N=\tfrac12\Gamma\,\delta n-(\beta+\gamma)\,\delta N.$$

A solution proportional to $e^{-\lambda t}$ needs a vanishing determinant, $(\lambda-\Gamma)(\lambda-\beta-\gamma)-\beta\Gamma=0$. Expanding, the constant term is $\Gamma(\beta+\gamma)-\beta\Gamma=\Gamma\gamma$, so with $S=\Gamma+\beta+\gamma$

$$P(\lambda)=\lambda^2-S\lambda+\Gamma\gamma=(\lambda-\Gamma)(\lambda-\gamma)-\beta\lambda=0,\tag{6}$$

$$\lambda_\pm=\tfrac12\big[S\pm\sqrt{S^2-4\Gamma\gamma}\big],\qquad\lambda_++\lambda_-=S,\qquad\lambda_+\lambda_-=\Gamma\gamma.$$

The second form of $P$ gives $P(0)=\Gamma\gamma>0$, $P(\Gamma)=-\beta\Gamma<0$ and $P(\gamma)=-\beta\gamma<0$. An upward parabola is negative only between its roots, so both roots are real and

$$0<\lambda_-<\min(\Gamma,\gamma),\qquad\lambda_+>\max(\Gamma,\gamma).$$

For any $\beta>0$ the final recovery is slower than both bare recombination and escape.

After quasiparticle injection write $\delta n/\delta n_0=A_-e^{-\lambda_-t}+A_+e^{-\lambda_+t}$. At $t=0$, $A_-+A_+=1$, and $\delta N=0$ makes the initial slope $-\Gamma$, so $\lambda_-A_-+\lambda_+A_+=\Gamma$. Eliminating $A_+$ gives $A_-=(\lambda_+-\Gamma)/(\lambda_+-\lambda_-)$.

The limits follow from (6) and from its rearrangement $\lambda_-(S-\lambda_-)=\Gamma\gamma$, that is

$$\lambda_-=\frac{\Gamma\gamma}{\Gamma+\beta+\gamma-\lambda_-}.\tag{7}$$

*Bare rate.* Take $\gamma>\Gamma$ and set $\lambda_-=\Gamma-\epsilon$ in (6): $\epsilon(\gamma-\Gamma+\epsilon)=\beta(\Gamma-\epsilon)$. Since $\epsilon>0$, the left side exceeds $\epsilon(\gamma-\Gamma)$ and the right side is below $\beta\Gamma$, so $\epsilon/\Gamma<\beta/(\gamma-\Gamma)$. The left side also exceeds $\epsilon^2$, so $\epsilon/\Gamma<\sqrt{\beta/\Gamma}$, which covers $\gamma\approx\Gamma$. For $\gamma\ge2\Gamma$ the first bound is at most $2\beta/\gamma$, and for $\gamma<2\Gamma$ the second is below $\sqrt{2\beta/\gamma}$, so $\beta\ll\gamma$ suffices. Conversely $\gamma-\Gamma+\epsilon<\gamma$ gives $\beta/\gamma<\epsilon/(\Gamma-\epsilon)$, so $\beta\ll\gamma$ is also necessary. For $\gamma\ge\Gamma$ the bare rate holds exactly when $\beta\ll\gamma$.

*Escape rate.* Equation (6) is symmetric under $\Gamma\leftrightarrow\gamma$, so for $\Gamma\ge\gamma$, $\lambda_-\to\gamma$ exactly when $\beta\ll\Gamma$, with deficit relative to $\gamma$ below both $\beta/(\Gamma-\gamma)$ and $\sqrt{\beta/\gamma}$.

*Low density.* In (7), $0<\Gamma-\lambda_-<\Gamma$. For $\Gamma\ll\beta+\gamma$ this piece is negligible and $\lambda_-\approx\Gamma\gamma/(\beta+\gamma)=\Gamma/F$, which exceeds $\lambda_-$ by a fraction below $\Gamma/(\beta+\gamma)$.

*Strong bottleneck.* In (7), $0<\gamma-\lambda_-<\gamma$. For $\gamma\ll\beta$ it is negligible, and with $\Gamma/\beta=4N_T/n_T$

$$\lambda_-\approx\gamma\,\frac{\Gamma}{\beta+\Gamma}=\gamma\,\frac{4N_T}{n_T+4N_T}.\tag{8}$$

Inserting (8) into the dropped piece gives $\gamma-\lambda_-\approx\gamma\beta/(\beta+\Gamma)$, so to first order in $\gamma$ the time $1/\lambda_-$ exceeds the inverse of (8) by the fraction $\gamma\beta/(\beta+\Gamma)^2$.

The factor in (8) has a direct meaning. On the plateau $N=Rn^2/2\beta$, so $2\,\delta N=(\Gamma/\beta)\,\delta n$ and $2\delta N/(\delta n+2\delta N)=\Gamma/(\beta+\Gamma)$. This is the share of the excess in (4) held by phonons, the only share exposed to escape. Being "set by escape" thus means proportional to $\gamma$ and, at fixed $n_T$ and $N_T$, independent of $R$. Within $\gamma\ll\beta$ the rate equals $\gamma$ only if also $\Gamma\gg\beta$, that is $n_T\gg n^*$; there $\lambda_+\approx\Gamma+\beta$ and the slow mode carries the small amplitude $A_-\approx\beta/(\beta+\Gamma)$.

### Finite excess

For $\gamma>0$ two regimes give closed forms with a controlled error.

*Low density, $2Rn\ll\beta+\gamma$.* Solve the second equation of (1) for the phonon excess, using $\beta N_T=Rn_T^2/2$:
$$N-N_T=\frac{\tfrac12R(n^2-n_T^2)-\dot N}{\beta+\gamma}.$$
The first equation reads $\dot n=-R(n^2-n_T^2)+2\beta(N-N_T)$. Substituting, and using $1-\beta/(\beta+\gamma)=1/F$,
$$\dot n=-R^*(n^2-n_T^2)-\frac{2\beta\dot N}{\beta+\gamma},\qquad R^*=\frac RF.$$
After the initial transient of length $1/(\beta+\gamma)$, $\dot N\approx Rn\dot n/(\beta+\gamma)$, so the last term relative to $\dot n$ is $2\beta Rn/(\beta+\gamma)^2<2Rn/(\beta+\gamma)$, and it is dropped. Partial fractions, $1/(n^2-n_T^2)=[1/(n-n_T)-1/(n+n_T)]/2n_T$, give with $p=\delta n/n_T$ and $2R^*n_T=\Gamma/F$

$$t=\frac F\Gamma\Big[\ln\frac{p_0}{p_0+2}-\ln\frac{p}{p+2}\Big].\tag{9}$$

Since $(n-n_T)/(n+n_T)=e^{-2u}$ means $n/n_T=\coth u$, this is $n=n_T\coth(R^*n_Tt+\varphi)$ with $\coth\varphi=n_0/n_T$. The bare law is $F=1$. Its integration uses only $N=N_T$ and no expansion in $n$, but for $\beta>0$ the argument above secures it as an approximation to (1) only for $\beta\ll\gamma$ together with $2Rn\ll\gamma$; at much higher density the phonons emitted in the initial fall can break pairs before they escape and slow the decay even when $\beta\ll\gamma$. For $2Rn\ll\beta+\gamma$, (9) is the whole bare curve stretched in time by $F$; outside that range the slowdown is not a uniform stretch.

*Strong bottleneck, $\gamma\ll\beta$, any density.* The first equation of (1) gives exactly $N=Rn^2/2\beta+\dot n/2\beta$. Drop the last term. Then $d(n+2N)/dt=(1+2Rn/\beta)\dot n$ and $N-N_T=R(n^2-n_T^2)/2\beta$, and (4) becomes

$$\Big(1+\frac{2Rn}\beta\Big)\dot n=-\frac{\gamma R}{\beta}(n^2-n_T^2).\tag{10}$$

By (10), $|\dot n|=2\gamma(N-N_T)/(1+2Rn/\beta)$, so the dropped term relative to $N-N_T$ is $\gamma/(\beta+2Rn)<\gamma/\beta$. Multiply (10) by $\beta/[R(n^2-n_T^2)]$. The first term integrates by the same partial fractions with coefficient $\beta/2Rn_T=\beta/\Gamma$, and the second, $2n\dot n/(n^2-n_T^2)$, is the derivative of a logarithm. Using $n^2-n_T^2=n_T^2\,p(p+2)$,

$$\Phi(p)=\frac\beta\Gamma\ln\frac{p}{p+2}+\ln[p(p+2)],\qquad\Phi(p(t))=\Phi(p_s)-\gamma t.\tag{11}$$

The start is the plateau $p_s=n_s/n_T-1$, reached in a time $1/\Lambda<1/\beta$, which is again a fraction below $\gamma/\beta$ of $1/\gamma$. For $p\ll1$, $\Phi\approx(1+\beta/\Gamma)\ln p+\text{const}$, which returns (8). For $n\gg n^*,n_T$, (10) reduces to $2\dot n/n=-\gamma$: the phonons decay at $\gamma$ and $n\propto\sqrt N\propto e^{-\gamma t/2}$. That regime lies inside the model only if $n^*\ll N_0\Delta$, and (2) gives $n^*/N_0\Delta\approx2\pi N_0/g(2\Delta)$ at low temperature.

## Comparison

The estimate (3) over a common denominator is $S/\Gamma\gamma$, and the sum and product of the roots give

$$\tau_{\rm est}=\frac{\lambda_++\lambda_-}{\lambda_+\lambda_-}=\frac1{\lambda_-}+\frac1{\lambda_+}.$$

It overestimates $1/\lambda_-$ by exactly the fast time, a fraction $\lambda_-/\lambda_+<1$ of $1/\lambda_-$. Since $\lambda_-/\lambda_+=\Gamma\gamma/\lambda_+^2$ and $S/2<\lambda_+<S$, this fraction lies between $\Gamma\gamma/S^2$ and $4\Gamma\gamma/S^2$, so it is sizeable only when $\Gamma$ and $\gamma$ are of the same order and $\beta$ is not much larger. For $\beta\to0$ it tends to $\min(\Gamma,\gamma)/\max(\Gamma,\gamma)$, and for $\Gamma\approx\gamma$ the estimate then approaches twice the true time.

**Film A.** The fast time is $1/\lambda_+=0.182$ ns, so estimate and exact value agree at $102.3\ \mu$s, eleven times the bare $9.30\ \mu$s, and the tail of the integrated equations (1) gives the same. The slow mode carries $A_-=0.99998$, so no fast drop is visible. The rate is far from the escape rate, $\lambda_-/\gamma=1.955\times10^{-5}$, because phonons hold only this share of the excess: inserting $e^{-\lambda_-t}$ into (4) gives $\lambda_-/\gamma=2\delta N/(\delta n+2\delta N)$ exactly. The plateau share $2.15\times10^{-5}$, the prediction of (8), is 10% above $\lambda_-/\gamma$, which is the fraction $\gamma\beta/(\beta+\Gamma)^2\approx\gamma/\beta=0.1$ derived above; the low-density form is the accurate one here. The crossover density $n^*=1.53\times10^8\ \mu\mathrm m^{-3}$ is $38\,N_0\Delta$, so a rate near $\gamma$ cannot be reached at any density the model admits. For the fall from $p_0=10$ to $p=1$ the bracket in (9) is $\ln(10/12)-\ln(1/3)=\ln2.5=0.9163$. The bare time is $0.9163(9.30)=8.52\ \mu$s and the trapped time $0.9163(102.3)=93.74\ \mu$s. Integration gives $93.742\ \mu$s against $93.737\ \mu$s from (9), a difference relative to (9) below the expansion parameter $2Rn_0/(\beta+\gamma)=2.15\times10^{-4}$.

**Film B.** The exact time is $1/\lambda_-=100.22$ ps, and adding $1/\lambda_+=0.50$ ps returns the estimate $100.7$ ps, which is 0.5% high. The term $F/\Gamma=50.7$ ps alone would miss half the time, since $\Gamma\approx\beta$. Equation (8) gives $99.73$ ps, and its correction $0.02/(2.0055)^2=0.0050$ raises this to $100.22$ ps. The slowdown is $\Gamma/\lambda_-=100.8$, with $\lambda_-=0.499\,\gamma$ and $A_-=0.504$.

For the pulse, in $\mu\mathrm m^{-3}$, $C=1.573\times10^7+2(1.440\times10^6)=1.861\times10^7$. With $R/\beta=8.778\times10^{-8}\ \mu\mathrm m^3$, $\Lambda/\beta=\sqrt{1+4(8.778\times10^{-8})(1.861\times10^7)}=2.745$, so $1/\Lambda=0.364$ ps and $n_s=1.745/(2\cdot8.778\times10^{-8})=9.94\times10^6$. The excess drops from $p_0=1.746$ to $p_s=0.7352$. For the fall to $p_1=p_s/10$,
$$\Phi(p_s)-\Phi(p_1)=0.9945\ln\frac{10(2.0735)}{2.7352}+\ln\frac{10(2.7352)}{2.0735}=2.015+2.580\approx4.594,$$
so $t=4.594(50\ \mathrm{ps})=229.7$ ps. Integration of (1) gives $231.4$ ps, 0.74% above (11); halving $\gamma$ reduces this to 0.37%, as an error of first order in $\gamma/\beta$ requires. The bare law from $p_0$ to $p_1$ gives $0.9945\,[\ln(1.746/3.746)-\ln(0.07352/2.0735)]=2.56$ ps, a slowdown of 90.

Two changes of parameters test the cause. Multiplying $R$ and $\beta$ by ten at fixed $n_T,N_T,\gamma$ would shorten the bare time tenfold, yet the integrated time moves only from $231.4$ to $229.9$ ps. Doubling $\gamma$ gives $116.6$ ps, close to half. Setting $\gamma=10^5\beta$ restores the bare times in both films.

Film B starts at $n_0/N_0\Delta=0.157$, which stretches the assumption of a fixed gap: the BCS gap equation gives a suppression of about $\delta n_0/2N_0\Delta\approx5\%$. Because $n_T$ and $N_T$ depend exponentially on $\Delta/kT$, even a small excess feeds back on them. If the gap is allowed to follow $n$ at fixed $\beta$ and $\gamma$, the linear time $1/\lambda_-$ of B grows by roughly 5% and the pulse time by roughly 6%, against about 0.3% in A. All times for B are therefore values of the fixed-gap model; their extra digits serve to compare formulas with integration. The model also omits quasiparticle diffusion and trapping, the energy dependence of $R$ and $\beta$, and heating of the bath.

The numerical check tests (5) to (11) and the limits against direct integration and diagonalization; in its output $b,c,G$ stand for $\beta,\gamma,\Gamma$.

## Numbers as computed

```
limit c>>b,G vs G, (G,b,c)=(1, 1, 1000.0): ODE rate/limit = 0.99900
limit G<<b+c vs Gc/(b+c), (G,b,c)=(0.001, 1, 0.5): ODE rate/limit = 0.99956
limit c<<b vs cG/(b+G), (G,b,c)=(2, 1, 0.001): ODE rate/limit = 0.99989
limit c<<b<<G vs c, (G,b,c)=(1000.0, 1, 0.01): ODE rate/limit = 0.99900
high density (G,b,c)=(100,1,0.001): decay rate of n/(c/2) = 0.99994
N0 = 2e+10 /(eV um^3), sound speed = 3 km/s, hbar*c = 1.9746e-06 eV um
A: Delta = 0.2 meV, T = 0.3 K, kT = 0.025852 meV, kT/Delta = 0.1293
A: tau_B = 0.2 ns, tau_esc = 2 ns, F = 1+b/c = 11
A: g(2Delta) = 3.1583e+09 /(eV um^3), N0*Delta = 4e+06 /um^3
A: nT = 3294.2 /um^3, NT = 0.017711 /um^3
A: R/b = 3.2641e-09 um^3 (low-T form 3.1416e-09), R = 16.32 um^3/s
A: n* = 1.5318e+08 /um^3, n*/(N0 Delta) = 38.3, G/b = 2.1505e-05
A: 1/G = 9.3001 us, 1/lam- = 102.3 us, 1/lam+ = 0.18181 ns
A: G/lam- = 11, lam-/c = 1.955e-05, 4NT/(nT+4NT) = 2.1505e-05
A: slow-mode amplitude A- = 0.999982
A: dn0 = 32942 /um^3, 2R n0/(b+c) = 0.000215, R* = 1.4837 um^3/s
A: F/G = 102.3 us, ODE tail time = 102.3 us
A: time for dn -> dn0/10: ODE 93.742 us, coth law 93.737 us
A: same, bare law 8.5216 us, ODE with c = 1e5 b 8.5217 us
B: Delta = 5 meV, T = 15 K, kT = 1.2926 meV, kT/Delta = 0.2585
B: tau_B = 0.001 ns, tau_esc = 0.05 ns, F = 1+b/c = 51
B: g(2Delta) = 1.9739e+12 /(eV um^3), N0*Delta = 1e+08 /um^3
B: nT = 5.7272e+06 /um^3, NT = 1.4397e+06 /um^3
B: R/b = 8.7783e-08 um^3 (low-T form 7.854e-08), R = 87783 um^3/s
B: n* = 5.6959e+06 /um^3, n*/(N0 Delta) = 0.05696, G/b = 1.0055
B: 1/G = 0.99453 ps, 1/lam- = 100.22 ps, 1/lam+ = 0.00049615 ns
B: G/lam- = 100.78, lam-/c = 0.49888, 4NT/(nT+4NT) = 0.50137
B: slow-mode amplitude A- = 0.503614
B: dn0 = 1e+07 /um^3, n0 = 1.5727e+07 /um^3, n0/(N0 Delta) = 0.157
B: C = 1.8607e+07 /um^3, 1/lam = 0.36434 ps, ns = 9.9376e+06 /um^3, Ns = 4.3345e+06 /um^3
B: p0 = 1.7461, ps = 0.73515, target p1 = ps/10 = 0.073515, Phi drop = 4.5941
B: (b+G)/(cG) = 99.726 ps, ODE tail time = 100.22 ps
B: time to target: ODE 231.41 ps, implicit law 229.7 ps
B: relative error of law 0.007436 at c, 0.003713 at c/2, ratio 2.003
B: ODE with R,b x10: 229.87 ps; with c x2: 116.56 ps
B: bare law 2.5621 ps, ODE with c = 1e5 b 2.5621 ps, slowdown 90.32
```
